# Proximity Correction by a Defocused Complementary Exposure in Electron-Beam Writing

## What symmetry and dimensions fix

An electron beam that writes a pattern in a resist also exposes the surroundings, because electrons scattered back from the substrate return over a wide area. Suppose that the deposited energy is linear in the dose and that the scattering is the same at every point. Consider a fine pattern that covers a fraction $\rho$ of the surface, uniformly over distances much larger than the backscatter range. The background then averages over many features, so it depends on the pattern through $\rho$ alone. By linearity it is $A\rho$, with a constant $A$.

Now expose the complement, which covers the fraction $1-\rho$, with a beam so blurred that all its energy is spread evenly. The total background is

$$
A\rho+A'(1-\rho)=A'+(A-A')\rho . \tag{1}
$$

It is independent of density if and only if $A'=A$. Here $A$ is the fraction of the energy that is backscattered, and $A'$ is the dose of the complement relative to that of the pattern. Both are pure numbers in which no length appears. If $\eta$ is the ratio of backscattered to forward energy, then $A=\eta/(1+\eta)$, and this must be the relative dose. The blur radius $d$ is a length, so any rule for choosing it from the scattering parameters has the form $d=\beta F(\eta,\alpha/\beta)$, where $\alpha$ and $\beta$ are the forward and backscatter radii. Uniform regions do not determine $F$. Choosing it needs a further condition on the places where the density changes.

## The model

Let

$$
g_w(r)=\frac{e^{-r^2/w^2}}{\pi w^2},\qquad \int g_w\,d^2r=1,\qquad \tilde g_w(k)=e^{-w^2k^2/4}. \tag{2}
$$

A point exposure deposits energy with the normalized distribution

$$
f=\frac{g_\alpha+\eta g_\beta}{1+\eta},\qquad \alpha\ll\beta . \tag{3}
$$

The pattern function $p(\mathbf r)$ is 1 where the beam writes and 0 elsewhere. The pattern has unit dose and the complement $1-p$ has dose $Q$. Exposure levels are relative to the centre of a large area written with unit dose. The algebra contains no electronic constants and holds in any unit of length, atomic units included.

Defocus is modelled as convolution of the beam with $g_d$. Convolution multiplies transforms, so by (2) the squared radii add. The correction beam therefore has the radii

$$
c^2=\alpha^2+d^2,\qquad b^2=\beta^2+d^2, \tag{4}
$$

because its electrons also backscatter. The total exposure is

$$
E=\frac{p*(g_\alpha+\eta g_\beta)+Q(1-p)*(g_c+\eta g_b)}{1+\eta}. \tag{5}
$$

## Uniform density fixes the dose

Take a grating of period $P$ and density $\rho$. Its $m$th harmonic has wavenumber $2\pi m/P$, and a Gaussian of radius $w$ multiplies it by $e^{-(\pi mw/P)^2}$. If $\beta$ and $d$ are much larger than $P$, the three broad Gaussians in (5) leave only the averages $\rho$ and $1-\rho$. Lines and spaces are assumed wide compared with $\alpha$, so $p*g_\alpha$ is 1 at a line centre and 0 at a space centre.

Without correction, the line and space levels are

$$
L_0=\frac{1+\eta\rho}{1+\eta},\qquad S_0=\frac{\eta\rho}{1+\eta}. \tag{6}
$$

The blurred complement adds $Q(1-\rho)(1+\eta)/(1+\eta)=Q(1-\rho)$ to both. Hence

$$
S=\frac{\eta\rho}{1+\eta}+Q(1-\rho),\qquad
\frac{dS}{d\rho}=\frac{\eta}{1+\eta}-Q, \tag{7}
$$

and $L$ has the same slope. The slope vanishes for one dose,

$$
Q=\frac{\eta}{1+\eta}, \tag{8}
$$

for which the terms in $\rho$ cancel and

$$
S=\frac{\eta}{1+\eta},\qquad L=\frac1{1+\eta}+\frac{\eta}{1+\eta}=1. \tag{9}
$$

The correction raises the background everywhere to the value it has inside a fully written area.

Defocus is essential. With $d=0$, the forward part of the complement falls entirely in the spaces, and the levels are

$$
\begin{aligned}
S_{\rm sharp}&=\frac{\eta\rho+Q[1+\eta(1-\rho)]}{1+\eta},\\
L_{\rm sharp}&=\frac{1+\eta\rho+Q\eta(1-\rho)}{1+\eta}.
\end{aligned} \tag{10}
$$

Both have slope $\eta(1-Q)/(1+\eta)$, which at the dose (8) equals $\eta/(1+\eta)^2$ and not zero. The slope would vanish at $Q=1$, but then both levels in (10) equal 1 and the image is gone.

## The price in contrast and dose latitude

Define the contrast as $C=(L-S)/(L+S)$. From (6) and (9),

$$
C_0=\frac{1}{1+2\eta\rho},\qquad
C=\frac{1-\eta/(1+\eta)}{1+\eta/(1+\eta)}=\frac1{1+2\eta}. \tag{11}
$$

For $\eta>0$ the contrast falls at every $\rho<1$. The loss is greatest for sparse patterns, where $C_0\to1$, and vanishes as $\rho\to1$, where there is no complement left to write. For small $\eta$ the loss is $C_0-C\simeq2\eta(1-\rho)$; for large $\eta$ the corrected contrast itself tends to zero.

The loss does not come from a less steep edge. Let $x$ be the distance from a line edge, positive towards the space. Near the edge the forward term is $\tfrac12\operatorname{erfc}(x/\alpha)$, and the background is constant, so

$$
E(x)=\frac{\tfrac12\operatorname{erfc}(x/\alpha)+h}{1+\eta},\qquad
\left|\frac{dE}{dx}\right|_{0}=\frac{1}{\sqrt\pi\,\alpha(1+\eta)}, \tag{12}
$$

with $h=\eta\rho$ before correction and $h=\eta$ after it. The slope is the same in both cases at fixed pattern dose. What rises is the level at the edge, $(\tfrac12+h)/(1+\eta)$.

Suppose that the resist develops wherever $E$ exceeds a threshold, set equal to this edge level. If both doses rise by a small fraction $\delta$, the level at the edge rises by $\delta(\tfrac12+h)/(1+\eta)$. Dividing by the slope gives the outward movement of the edge,

$$
\Delta x=\delta\,\sqrt\pi\,\alpha\left(\tfrac12+h\right). \tag{13}
$$

Correction multiplies the sensitivity to dose errors by $(\tfrac12+\eta)/(\tfrac12+\eta\rho)$.

In return, edges no longer move with density. Without correction, fix the threshold so that edges are correct at $\rho=\tfrac12$; its value is $(\tfrac12+\tfrac12\eta)/(1+\eta)=\tfrac12$. At another density the edge satisfies

$$
\tfrac12\left[1-\operatorname{erf}(x/\alpha)\right]+\eta\rho=\tfrac12+\tfrac12\eta ,
$$

and therefore

$$
x=\alpha\,\operatorname{erf}^{-1}\!\left[\eta(2\rho-1)\right]. \tag{14}
$$

Dense lines print too wide and sparse lines too narrow. If $\eta|2\rho-1|\ge1$ there is no solution: the background alone decides whether the resist develops. After correction $h$ does not contain $\rho$, and one threshold serves all uniform densities for which lines and spaces remain wide compared with $\alpha$.

## Where the density changes

Let the local density be $\rho_0+\rho_1\cos kx$, with a wavelength much longer than $P$. By (5), the background at dose (8) varies as $\rho_1G(k)\cos kx$, where

$$
(1+\eta)G=\eta e^{-\beta^2k^2/4}-Qe^{-d^2k^2/4}\left(e^{-\alpha^2k^2/4}+\eta e^{-\beta^2k^2/4}\right). \tag{15}
$$

The minus sign appears because the complement is sparse where the pattern is dense. At $k=0$ the result is zero, by (8).

Could a suitable Gaussian blur make $G$ vanish at every $k$? Replace $e^{-d^2k^2/4}$ by an unknown beam transform $B(k)$, set (15) to zero, and multiply numerator and denominator by $e^{\beta^2k^2/4}$:

$$
B=\frac{1+\eta}{e^t+\eta},\qquad t=\frac{Vk^2}{4},\qquad V=\beta^2-\alpha^2 . \tag{16}
$$

A Gaussian that agrees with $B$ at wavenumber $k$ needs

$$
d_{\rm eff}^2(k)=-\frac{4\ln B}{k^2}=V\,\frac{\phi(t)}t,\qquad \phi(t)=\ln\frac{e^t+\eta}{1+\eta}. \tag{17}
$$

Here $\phi(0)=0$, $\phi'=e^t/(e^t+\eta)$ and $\phi''=\eta e^t/(e^t+\eta)^2>0$. A convex function that starts at zero has an increasing ratio $\phi/t$, so $d_{\rm eff}^2$ rises from $V/(1+\eta)$ for long waves to $V$ for short ones. No single Gaussian cancels the variation of the background at all wavelengths when $\eta>0$. With a Gaussian blur, independence of density thus holds in uniform regions and is approximate near changes of density. Two choices of $d$ make the approximation definite.

**Matching long waves.** The term of order $k^2$ in (15) is $-k^2/4$ times

$$
\eta\beta^2-Q\left[\alpha^2+\eta\beta^2+(1+\eta)d^2\right]=QV-\eta d^2 ,
$$

where $\eta=Q(1+\eta)$ was used. It vanishes for

$$
d^2=\frac{V}{1+\eta}, \tag{18}
$$

the long-wave end of (17). This choice also matches the second moments of the two kernels. To find what remains, write the squared radii (4) as

$$
c^2=\beta^2-\frac{\eta V}{1+\eta},\qquad b^2=\beta^2+\frac{V}{1+\eta}.
$$

In $c^4+\eta b^4$ the terms linear in $V$ cancel, and

$$
c^4+\eta b^4=(1+\eta)\beta^4+\frac{\eta^2V^2+\eta V^2}{(1+\eta)^2}
=(1+\eta)\beta^4+\frac{\eta V^2}{1+\eta}.
$$

The next term of (15) is $(k^4/32)[\eta\beta^4-Q(c^4+\eta b^4)]$. Division by $1+\eta$ gives

$$
G=-\frac{\eta^2V^2k^4}{32(1+\eta)^3}+O(k^6). \tag{19}
$$

The negative sign means that the correction slightly overcompensates slow variations.

**Matching on the axis.** One may instead require the two long-range kernels to agree at $r=0$. With $g_w(0)=1/(\pi w^2)$ and (8), this reads

$$
\frac{1+\eta}{\beta^2}=\frac1{\alpha^2+d^2}+\frac{\eta}{\beta^2+d^2}.
$$

Clearing the denominators gives

$$
(1+\eta)\left[\alpha^2\beta^2+(\alpha^2+\beta^2)d^2+d^4\right]
=\beta^4+\eta\alpha^2\beta^2+(1+\eta)\beta^2d^2 .
$$

The terms in $\beta^2d^2$ cancel, and the rest is

$$
d^4+\alpha^2d^2=\frac{\beta^2V}{1+\eta},\qquad
d\to\frac{\beta}{(1+\eta)^{1/4}}\quad(\alpha\to0). \tag{20}
$$

**A density step.** Let the density jump from 0 to 1 at $x=0$. A half-plane $x>0$ blurred by $g_w$ is $\tfrac12[1+\operatorname{erf}(x/w)]$, and its complement has the opposite sign before the error function. The constants add up to the level $\eta/(1+\eta)$, and the deviation from it is

$$
R(x)=\frac{\eta\operatorname{erf}(x/\beta)-Q\left[\operatorname{erf}(x/c)+\eta\operatorname{erf}(x/b)\right]}{2(1+\eta)} . \tag{21}
$$

It vanishes at the step and far from it on either side. For a smaller jump $\Delta\rho$ it is multiplied by $\Delta\rho$.

## A worked example

Take $\alpha=30$ nm, $\beta=10000$ nm, $\eta=0.6$ and gratings of period 1000 nm. Equation (8) gives $Q=0.6/1.6=0.375$.

At $\rho=0.2$ the uncorrected levels are $1.12/1.6=0.700$ and $0.12/1.6=0.075$, with contrast $0.625/0.775=0.806$. At $\rho=0.8$ they are 0.925 and 0.300, with contrast 0.510. After correction both gratings have levels 1.000 and 0.375 and contrast $0.625/1.375=0.455$. A square array of density 0.25, summed explicitly, has the same two corrected levels, so the result is not special to lines.

The edge shift (14) at $\rho=0.8$ is $30\operatorname{erf}^{-1}(0.36)=9.9$ nm at each edge, and at $\rho=0.2$ it is $-9.9$ nm. Correction removes both. The cost appears in (13): for a dose error of 1%, the edge movement at $\rho=0.2$ grows from 0.33 to 0.58 nm, and at $\rho=0.8$ from 0.52 to 0.58 nm.

The edge level at $\rho=0.5$ rises from 0.500 to 0.6875. If the resist and its threshold stay the same, an uncorrected dose of 500 $\mu$C/cm$^2$ must therefore become $500\times0.500/0.6875=364$ $\mu$C/cm$^2$ for the pattern, with $0.375\times363.6=136$ $\mu$C/cm$^2$ for the complement. A space then receives $0.375/0.6875=55\%$ of the threshold energy, whatever the density. A resist without a sharp threshold would respond to this.

The long-wave choice (18) gives $d=7906$ nm and the on-axis choice (20) gives $d=8891$ nm (8.9 $\mu$m). For a density wave of period 100000 nm, the background response per unit amplitude is 0.340 without correction, $-0.0004$ with the first blur and 0.0051 with the second. At a full density step the order is reversed: the largest residuals are 0.0057 and 0.0042. A step contains short waves, for which (17) asks for a larger radius. A scan of Gaussian radii finds the smallest worst residual, 0.0022, at 8340 nm, between the two choices. These largest residuals occur some distance from the step. If the small background of the feature itself is neglected, the edge of a small feature placed there would shift by the residual divided by the edge slope of 0.01175 per nm, which gives about 0.49, 0.36 and 0.19 nm.

## Comparison with a real process

The parameters are rough typical values for a thin PMMA film on bulk silicon at 50 keV. The least typical is $\alpha$: a well-focused beam in a thin film can have a considerably smaller forward radius, and the lengths in (13) and (14) shrink in proportion. Real scattering also has a part of intermediate range, which two Gaussians omit. An illustrative third term of weight 0.1 and radius 1000 nm, with $Q$ kept at 0.375 and the threshold reset at $\rho=0.5$, brings back edge shifts of $-1.0$ and $+1.0$ nm in uniform gratings of density 0.2 and 0.8. Near an abrupt change from one of these densities to the other, the shifts reach about 1.5 nm, because the wide blur cannot follow a range of 1000 nm. In the uniform gratings, an $\eta$ that is 10% larger than assumed gives $-0.6$ and $+0.6$ nm. A geometrically defocused beam is closer to a uniform disc than to a Gaussian. A disc with the mean square radius of the on-axis Gaussian raises the worst step residual to 0.0125, or 1.1 nm at an edge. Each of these errors is small beside the 9.9 nm shift that the correction removes.

Some other limits can also be estimated. Displacing the complement by 100 nm moves an edge at a full density step by 0.18 nm. The complement must continue beyond the pattern: at a straight outer boundary, a frame about 15000 nm wide keeps the missing level to 0.01. At the corrected dose, the edge level 0.6875 corresponds to $N\approx44000$ incident electrons in an area $\pi\alpha^2$. If the resist is assumed to average the energy over this area, counting statistics alone make the level fluctuate by $0.6875/\sqrt N$, and division by the edge slope gives an edge jitter of roughly 0.3 nm. The result depends on the averaging area and is only an order of magnitude. Fluctuations in the energy that each electron deposits would add to this. For a current of 1 nA, a 100 nm film and an energy loss of 0.7 eV/nm, the film receives 70 nW, so the heat flux at the beam centre is $q=70\ \mathrm{nW}/(\pi\alpha^2)$. If this heat is released evenly through the thickness and flows steadily straight down, the top of the film is warmer than the silicon by $q\times100\ \mathrm{nm}/(2\kappa)=6$ K, with a conductivity $\kappa=0.2$ W/(m K). The heated spot is narrower than the film is thick, so sideways flow lowers this strongly, and 6 K is an upper bound rather than an expected value. The silicon itself warms by an amount of the order of 0.01 K. The effect of this heating on resist sensitivity is not included. The numerical output below gives the values for all three densities.

## Numbers as computed

```
beam energy 50000 eV; base dose 500 uC/cm2
alpha 30 nm; beta 10000 nm; eta 0.60
grating period 1000 nm; correction ratio Q 0.3750
levels are relative to a large exposed area
density 0.2: uncorrected line 0.7000, space 0.0750
  corrected line 1.0000, space 0.3750
  contrast before 0.8065, after 0.4545
  edge move per 1% dose: before 0.330, after 0.585 nm
  edge shift: before -9.92 nm, after 0.00 nm (size)
density 0.5: uncorrected line 0.8125, space 0.1875
  corrected line 1.0000, space 0.3750
  contrast before 0.6250, after 0.4545
  edge move per 1% dose: before 0.425, after 0.585 nm
  edge shift: before 0.00 nm, after 0.00 nm (size)
density 0.8: uncorrected line 0.9250, space 0.3000
  corrected line 1.0000, space 0.3750
  contrast before 0.5102, after 0.4545
  edge move per 1% dose: before 0.521, after 0.585 nm
  edge shift: before 9.92 nm, after 0.00 nm (size)
edge slope, both cases: 0.01175 per nm
edge level at density 0.5: before 0.5000, after 0.6875
sharp complement, level slope in density: 0.2344
square array, density 0.25: top 1.0000, gap 0.3750
corrected process, pattern dose 363.6 uC/cm2
corrected process, complement dose 136.4 uC/cm2
ideal blur radius: long waves 7906 nm
ideal blur radius: short waves 9994 nm
moment blur 7906 nm: worst step residual 0.00571
  equivalent edge shift 0.49 nm
on-axis blur 8891 nm: worst step residual 0.00419
  equivalent edge shift 0.36 nm
best step blur 8340 nm: worst step residual 0.00220
  equivalent edge shift 0.19 nm
uncorrected step, half swing 0.1875
density wave period 100000 nm, response per unit amplitude:
  none 0.33976, moment -0.000385, on-axis 0.005128
neglected effects, on-axis blur:
disc beam radius 12574 nm: worst step residual 0.0125
  equivalent edge shift 1.06 nm
mid-range weight 0.1, radius 1000 nm
  shift at density 0.2, 0.8: -1.00, 1.00 nm
eta larger by 10%: shifts -0.60, 0.60 nm
misregistration 100 nm: edge shift 0.18 nm
frame width for 0.01 missing level: 14975 nm
shot noise: 44119 electrons, edge jitter 0.28 nm
current 1 nA; film 100 nm; loss 0.7 eV/nm
conductivity: film 0.2, silicon 150 W/(m K)
heating bound: film 6.2 K, silicon 0.0094 K
```
